# Anion-to-Cation Conversion of Evanescent Gap States in an Ionic Chain: a program that tests the result

```python
# Result under test: in the gap of an ionic chain with equal bonds,
#   R = exp(kappa*a) |C|^2/|A|^2 = (D + E)/(D - E),
#   4 t^2 sinh^2(kappa*a/2) = D^2 - E^2.
# A, C: anion and cation amplitudes in one cell (cation a/2 to the right)
# -D, +D: their site energies; -t: hopping; a: cell length; E: energy
# from midgap; kappa: amplitude decay constant; q = kappa*a.
# R also equals |C_left * C_right| / |A|^2 for the cations beside an anion.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

D, t, a = 1.2, 2.4, 0.22          # eV, eV, nm


def evanescent(E, D=D, t1=t, t2=t, s=0.0, S=0.0):
    """Slowest right-decaying state from the roots of the secular polynomial.

    t1, t2: hopping inside and between cells; s: same-sublattice hopping,
    with site energies shifted so that the edges at factor -1 stay fixed;
    S: nearest-neighbour overlap. Returns q, raw |C/A|^2 and R.
    """
    u1, u2 = t1 + E * S, t2 + E * S
    pA = [s, 2 * s - D - E, s]
    pC = [s, 2 * s + D - E, s]
    coupling = np.polymul([u1, u2], [u2, u1])
    poly = np.polysub(np.polymul(pA, pC), np.polymul([1, 0], coupling))
    roots = np.roots(poly)
    inside = [z for z in roots if 1e-10 < abs(z) < 1 - 1e-9]
    lam = max(inside, key=abs)
    assert abs(lam.imag) < 1e-9 and lam.real < 0
    lam = lam.real
    y = lam + 1 / lam + 2
    M = np.array([[-D + s * y - E, -(u1 + u2 / lam)],
                  [-(u1 + u2 * lam), D + s * y - E]])
    vec = np.linalg.svd(M)[2][-1]
    assert np.linalg.norm(M @ vec) < 1e-9
    raw = (vec[1] / vec[0]) ** 2
    return -np.log(-lam), raw, raw / (-lam)


def ratio(E, half_gap=D):
    return (half_gap + E) / (half_gap - E)


# Complex band and corrected ratio throughout the gap
for E in np.linspace(-0.98 * D, 0.98 * D, 41):
    q, raw, R = evanescent(E)
    assert np.isclose(4 * t**2 * np.sinh(q / 2)**2, D**2 - E**2, rtol=1e-7)
    assert np.isclose(R, ratio(E), rtol=1e-7)
    assert np.isclose(R / (1 + R), (1 + E / D) / 2, rtol=1e-7)
q0, raw0, R0 = evanescent(0.0)
assert q0 > evanescent(0.02)[0] and q0 > evanescent(-0.02)[0]
step = 1e-3
slope = (evanescent(0.6 + step)[2] - evanescent(0.6 - step)[2]) / (2 * step)
assert np.isclose(slope, 2 * D / (D - 0.6)**2, rtol=1e-4)


# Ordinary Bloch states outside the gap, and the mass at the band edge
def bloch(theta):
    f = -t * (1 + np.exp(-1j * theta))
    return np.linalg.eigh(np.array([[-D, f], [np.conj(f), D]]))


for theta in (0.3, 1.1, 2.0, 2.9):
    energies, vectors = bloch(theta)
    for E, v in zip(energies, vectors.T):
        assert np.isclose(abs(v[1] / v[0])**2, abs((E + D) / (E - D)))
h = 0.01
curv = (bloch(np.pi + h)[0][1] - 2 * bloch(np.pi)[0][1]
        + bloch(np.pi - h)[0][1]) / h**2
hb2m = sc.hbar**2 / (sc.m_e * sc.e) * 1e18     # eV nm^2
mass = hb2m / (a**2 * curv)
assert np.isclose(mass, hb2m * D / (t * a)**2, rtol=1e-3)

# Metal chain joined to a finite ionic chain: real gap states
n_metal, n_ionic, t_contact = 300, 120, 1.5


def contact(anion_first):
    sign = -1 if anion_first else 1
    ionic = sign * D * (-1.0) ** np.arange(n_ionic)
    onsite = np.concatenate([np.zeros(n_metal), ionic])
    hop = np.full(n_metal + n_ionic - 1, -t)
    hop[n_metal - 1] = -t_contact
    H = np.diag(onsite) + np.diag(hop, 1) + np.diag(hop, -1)
    energies, vectors = np.linalg.eigh(H)
    tails = vectors[n_metal:]
    site = 6 if anion_first else 7             # an anion inside the chain
    chosen = np.where(abs(energies) < 0.9 * D)[0]
    worst = 0.0
    for i in chosen:
        c = tails[:, i]
        R = abs(c[site - 1] * c[site + 1]) / c[site]**2
        worst = max(worst, abs(R / ratio(energies[i]) - 1))
    i = np.argmin(abs(energies))
    E, weight = energies[i], tails[:, i]**2
    even, odd = weight[::2].sum(), weight[1::2].sum()
    total = odd / even if anion_first else even / odd
    q = 2 * np.arcsinh(np.sqrt(D**2 - E**2) / (2 * t))
    expected = ratio(E) * np.exp(-q if anion_first else q)
    assert len(chosen) > 10 and worst < 1e-6
    assert np.isclose(total, expected, rtol=1e-6)
    return len(chosen), worst, E, ratio(E), total


contacts = [contact(True), contact(False)]

# Neglected effects
delta = 0.05
ta, tb = t * (1 + delta), t * (1 - delta)
for E in (-0.6, 0.0, 0.6):
    right = evanescent(E, t1=ta, t2=tb)[2]
    left = evanescent(E, t1=tb, t2=ta)[2]      # mirror image
    assert np.isclose(right * left, ratio(E)**2, rtol=1e-7)
alt_right = evanescent(0.0, t1=ta, t2=tb)[2]
alt_left = evanescent(0.0, t1=tb, t2=ta)[2]
assert alt_right > 1.01 and alt_left < 0.99
E_alt = brentq(lambda E: evanescent(E, t1=ta, t2=tb)[2] - 1, -1.0, 1.0)
s = 0.1 * t
E_second = brentq(lambda E: evanescent(E, s=s)[2] - 1, -0.8, 0.8)
assert np.isclose(E_second, -s * D**2 / t**2, atol=1e-7)
S = 0.1
q_plain = evanescent(0.6)[0]
q_overlap, _, R_overlap = evanescent(0.6, S=S)
assert np.isclose(R_overlap, ratio(0.6), rtol=1e-7)
assert abs(q_overlap / q_plain - 1) > 0.01
wide = 3.0
q_wide, _, R_wide = evanescent(0.6, D=wide)
assert np.isclose(R_wide, ratio(0.6, wide), rtol=1e-7)
field = 3.0                                    # MV/cm
length0 = a / (2 * q0)
drop = field * 0.1 * length0                   # 1 MV/cm = 0.1 V/nm
kT = sc.k * 300 / sc.e

print(f"half gap D = {D:.2f} eV, hopping t = {t:.2f} eV, a = {a:.2f} nm")
print(f"full gap = {2*D:.2f} eV, edge mass = {mass:.3f} electron masses")
print("Columns: E (eV), kappa*a, density decay length 1/(2 kappa) (nm),")
print("raw |C/A|^2, corrected R, anion weight, cation weight")
for E in (-1.1, -0.9, -0.6, -0.3, 0.0, 0.3, 0.6, 0.9, 1.1):
    q, raw, R = evanescent(E)
    print(f"{E:6.2f} {q:7.4f} {a/(2*q):7.4f} {raw:8.4f} {R:8.4f}"
          f" {1/(1+R):7.4f} {R/(1+R):7.4f}")
print(f"midgap kappa = {q0/a:.4f} 1/nm")
print(f"metal sites {n_metal}, ionic sites {n_ionic},"
      f" contact hopping {t_contact:.2f} eV")
for name, data in zip(("anion first", "cation first"), contacts):
    count, worst, E, R, total = data
    print(f"{name}: {count} gap states tested, |E| < {0.9*D:.2f} eV")
    print(f"  largest relative deviation of R = {worst:.1e}")
    print(f"  state nearest midgap: E = {E:.5f} eV, R = {R:.4f}")
    print(f"  whole-tail cation/anion ratio = {total:.4f}")
print(f"bond alternation +-{100*delta:.0f}%: t1 = {ta:.2f}, t2 = {tb:.2f} eV")
print(f"  midgap R, decay to right = {alt_right:.4f}")
print(f"  midgap R, decay to left = {alt_left:.4f}")
print(f"  R = 1 for right decay at E = {E_alt:.4f} eV")
print(f"same-sublattice hopping {s:.2f} eV: R = 1 at E = {E_second:.4f} eV")
print(f"overlap {S:.2f}, E = 0.60 eV: kappa*a {q_plain:.4f} -> {q_overlap:.4f}")
print(f"  coefficient ratio R with overlap = {R_overlap:.4f}")
print(f"gap {2*wide:.1f} eV, E = 0.60 eV: R = {R_wide:.4f},"
      f" kappa*a = {q_wide:.4f}")
print(f"field {field:.1f} MV/cm: drop over decay length = {drop:.4f} eV")
print(f"  R at that energy above midgap = {ratio(drop):.4f}")
print(f"kT at 300 K = {kT:.4f} eV, R at E = kT: {ratio(kT):.4f}")
print("verified")
```

Printed output:

```
half gap D = 1.20 eV, hopping t = 2.40 eV, a = 0.22 nm
full gap = 2.40 eV, edge mass = 0.328 electron masses
Columns: E (eV), kappa*a, density decay length 1/(2 kappa) (nm),
raw |C/A|^2, corrected R, anion weight, cation weight
 -1.10  0.1995  0.5514   0.0356   0.0435  0.9583  0.0417
 -0.90  0.3292  0.3341   0.1028   0.1429  0.8750  0.1250
 -0.60  0.4297  0.2560   0.2169   0.3333  0.7500  0.2500
 -0.30  0.4795  0.2294   0.3714   0.6000  0.6250  0.3750
  0.00  0.4949  0.2223   0.6096   1.0000  0.5000  0.5000
  0.30  0.4795  0.2294   1.0318   1.6667  0.3750  0.6250
  0.60  0.4297  0.2560   1.9521   3.0000  0.2500  0.7500
  0.90  0.3292  0.3341   5.0363   7.0000  0.1250  0.8750
  1.10  0.1995  0.5514  18.8403  23.0000  0.0417  0.9583
midgap kappa = 2.2497 1/nm
metal sites 300, ionic sites 120, contact hopping 1.50 eV
anion first: 44 gap states tested, |E| < 1.08 eV
  largest relative deviation of R = 2.5e-11
  state nearest midgap: E = -0.02026 eV, R = 0.9668
  whole-tail cation/anion ratio = 0.5894
cation first: 44 gap states tested, |E| < 1.08 eV
  largest relative deviation of R = 3.2e-11
  state nearest midgap: E = 0.02026 eV, R = 1.0343
  whole-tail cation/anion ratio = 1.6966
bond alternation +-5%: t1 = 2.52, t2 = 2.28 eV
  midgap R, decay to right = 1.5067
  midgap R, decay to left = 0.6637
  R = 1 for right decay at E = -0.2474 eV
same-sublattice hopping 0.24 eV: R = 1 at E = -0.0600 eV
overlap 0.10, E = 0.60 eV: kappa*a 0.4297 -> 0.4194
  coefficient ratio R with overlap = 3.0000
gap 6.0 eV, E = 0.60 eV: R = 1.5000, kappa*a = 1.1588
field 3.0 MV/cm: drop over decay length = 0.0667 eV
  R at that energy above midgap = 1.1177
kT at 300 K = 0.0259 eV, R at E = kT: 1.0440
verified
```
